# Zone-centre t2g states and the conduction edge of cubic d0 perovskites, part 2

The problem is how the conduction offset between silicon and a cubic ABO$_3$ gate oxide changes with the B cation. The one-electron model has B at the origin and oxygens O$_x$, O$_y$, O$_z$ at $a/2$ along the axes. The effective levels are $E_t$ (B t2g), $E_e$ (B eg) and $E_p$ (O 2p). Nearest-neighbour p-d hoppings are $V_\sigma$ and $V_\pi$, with bonds drawn from B to O. Algebra is in atomic units, energies in eV.

With $s_i=\sin(k_ia/2)$,

$$\langle d_{xy}|H|p_y(\mathrm O_x)\rangle=V_\pi\left(e^{ik_xa/2}-e^{-ik_xa/2}\right)=2iV_\pi\sin\frac{k_xa}{2}. \tag{3}$$

$$\langle d_{xy}|H|p_x(\mathrm O_y)\rangle=2iV_\pi\sin\frac{k_ya}{2}. \tag{4}$$

For $M$ oxygen orbitals per cell, the lowest conduction band obeys

$$E_{M+1}(\mathbf k)\ \ge\ \text{lowest eigenvalue of the d block at }\mathbf k. \tag{5}$$

With B at its inversion centre, no d-d hopping and $E_e\ge E_t>E_p$, the conduction edge is

$$E_c=E_t. \tag{6}$$

O 2s, at $E_s$, couples to eg but not to t2g at zone centre. With s-d hopping $V_{sd}$ and eg level $E_d$ before this coupling,

$$(E-E_d)(E-E_s)=6V_{sd}^2. \tag{12}$$

A d orbital is also written as a real symmetric traceless matrix $Q$ with $\mathrm{tr}\,Q^2=1$ and angular function proportional to $\mathbf r\cdot Q\mathbf r/r^2$. The gap parameter is $\Delta=E_t-E_p$, and R is the zone corner, where $s_x^2=s_y^2=1$.

Two films, roughly like SrTiO$_3$ and SrHfO$_3$, serve as examples, with $E_p=0$:

| | Ti-like | Hf-like |
|---|---:|---:|
| $a$ (angstrom) | 3.9 | 4.1 |
| $E_t$ (eV) | 3.2 | 5.8 |
| $E_e-E_t$ (eV) | 2.0 | 2.0 |
| $V_\sigma$ (eV) | 2.0 | 2.4 |
| $V_\pi$ (eV) | −1.0 | −1.2 |

The silicon conduction edge is assumed to stay 3.2 eV above the O p level. The offsets are then zero (Ti-like, an input) and 2.6 eV (Hf-like).

### The order of the d levels

With an O 2s level at −15 eV and $V_{sd}=2.5$ eV, start the Ti-like eg and t2g levels together at 3.2 eV. Equation (12) gives

$$E=\frac{3.2-15}{2}+\sqrt{\left(\frac{3.2+15}{2}\right)^2+6(2.5)^2}=5.07\ \text{eV}.$$

The eg lift is 1.87 eV and the t2g lift is zero. For these rough inputs, O 2s alone gives a splitting close to the adopted 2.0 eV. The agreement depends on leaving out other contributions. The direct d-d hoppings used further below ($V_{dd\sigma}=-0.10$, $V_{dd\pi}=0.05$, $V_{dd\delta}=-0.01$ eV) raise t2g by 0.18 eV and lower $E_d$ by $3(0.10+0.01)=0.33$ eV at zone centre, which reduces the splitting to about 1.4 eV.

If eg is instead placed 0.5 eV below t2g in the Ti-like film, the edge falls to 2.70 eV, the eg level. A code that applies separate corrections to the two sets of d orbitals should check their order before using (6).

### Decay of silicon electrons in the film

An offset serves to limit leakage, and the decay of a state in the gap depends on hopping. Consider motion along $z$ with no transverse wavevector. On a (001) silicon surface this describes the two conduction valleys that lie along the surface normal. The other four have a transverse wavevector and are not treated here. The $zx$ orbital couples to p$_x$ on O$_z$ through $V_\pi$, and $z^2$ couples to p$_z$ on O$_z$ through $V_\sigma$. With $E_l$ and $V$ the level and hopping of the channel, both obey

$$(E-E_l)(E-E_p)=4V^2\sin^2\frac{k_za}{2}.$$

In the gap set $k_z=i\kappa$. Since $\sin(i\kappa a/2)=i\sinh(\kappa a/2)$, the right side changes sign, and

$$\sinh^2\frac{\kappa a}{2}=\frac{(E_l-E)(E-E_p)}{4V^2}. \tag{13}$$

At the silicon edge, $E=3.2$ eV, the Hf-like film gives

$$\text{t2g: }\ \frac{2.6\times3.2}{4\times1.2^2}=1.44,\qquad \text{eg: }\ \frac{4.6\times3.2}{4\times2.4^2}=0.64.$$

Taking the inverse hyperbolic sine of the square root and multiplying by $2/a$ gives $\kappa=4.96$ and 3.57 per nm. The eg state decays more slowly although its level lies 2 eV higher, because its hopping is twice as strong. The lineup is set by t2g, but the channel with the weaker decay, and so the smaller tunnelling exponent, is here eg.

The amplitude falls as $e^{-\kappa t}$ through a thickness $t$, so the transmission exponent without prefactors is $2\kappa t$. For 4 nm it is 39.7 for t2g and 28.6 for eg. The eg value treats the eg level as fixed. If O 2s is included explicitly, with the level and hopping given above and the zone-centre eg level kept at 7.8 eV, its coupling to eg grows with $\kappa$ and the eg exponent becomes 32.4, still below the t2g value. Which channel an incoming electron enters depends on the symmetry of its state at the interface, which is not treated here. Of these two estimates the smaller exponent is the more cautious choice. It is not a lower bound, because oxygen-oxygen or direct d-d hopping, left out here, can reduce it further.

With 1 V across the film the field is 2.5 MV/cm. The oxide levels fall across the film, so the electron energy measured from the local O p level rises from 3.2 to 4.2 eV. Integrating $2\kappa$ over the thickness gives 38.5 for t2g and 28.9 for eg. The eg exponent increases slightly under bias, contrary to the picture of a barrier that merely becomes lower. Equation (13) explains this. For eg the numerator is $(7.8-E)E$, with its maximum at 3.9 eV, so it grows over most of the range. For t2g it is $(5.8-E)E$, which falls throughout the range because its maximum is at 2.9 eV. The electron approaches the conduction band but also moves away from the valence band, and both bands shape the decay.

### Bulk effects left out of the model

**Oxygen-oxygen hopping.** Take $V_{pp\sigma}=0.20$ and $V_{pp\pi}=-0.05$ eV. The coupling of p$_y$ on O$_x$ to p$_x$ on O$_y$ contains $n_xn_y=\pm\tfrac12$ for four neighbours, and its Bloch sum is $-2(V_{pp\sigma}-V_{pp\pi})s_xs_y$. At R the antisymmetric combination of these orbitals lies at $2(0.20+0.05)=0.50$ eV. Its coupling to $d_{xy}$ cancels, because (3) and (4) are equal there. Couplings between parallel p orbitals vanish at R because they contain $\cos(k_ia/2)$. The computed valence edge of the Ti-like film moves up by the same 0.50 eV, while the conduction edge does not move. With silicon tied to the O p level, as assumed here, the gap is therefore more sensitive to the oxygen model than the conduction offset is. If silicon were tied to the valence edge of the film instead, the conduction offset would fall by the same 0.50 eV.

**Direct d-d hopping.** A $d_{xy}$ orbital has four $\pi$ neighbours in its plane and two $\delta$ neighbours along $z$. With $V_{dd\pi}=0.05$ and $V_{dd\delta}=-0.01$ eV its zone-centre energy shifts by

$$4(0.05)+2(-0.01)=+0.18\ \text{eV}.$$

The bound no longer locates the minimum, since $\pi$ hopping alone would lower the band away from zone centre. Near zone centre it contributes $-0.05(k_xa)^2$ eV, whereas p-d hopping contributes $(V_\pi^2/\Delta)(k_xa)^2=+0.30(k_xa)^2$ eV, where $\Delta=3.38$ eV includes the shift just found. In the Ti-like film the minimum found on a mesh of wavevectors remains at zone centre. If the d-d hoppings are the same in both films, this shift cancels from the difference of 2.6 eV, provided the minimum stays there in both.

**A-site d states.** Zone-centre d states on the A cation are even and can mix with B t2g. Lying above, they push the edge down. For a bond direction $\mathbf n$, an orbital $Q$ has $\sigma$ weight $\tfrac32(\mathbf n\cdot Q\mathbf n)^2$ and $\pi$ weight $2[|Q\mathbf n|^2-(\mathbf n\cdot Q\mathbf n)^2]$, found by projecting $Q$ on the $\sigma$ and $\pi$ orbitals of that bond. The rest is $\delta$. For $d_{xy}$ and a body diagonal the weights are $1/3$, $2/9$ and $4/9$. Use $V_{dd\sigma}=-0.10$ eV, the $\pi$ and $\delta$ values above, and an assumed inverse-fifth-power dependence on distance. The shorter A-B distance $\sqrt3a/2$ then multiplies the hoppings by $(2/\sqrt3)^5$, and eight neighbours give

$$c=8\left(\frac{2}{\sqrt3}\right)^5\left(-\frac{0.10}{3}+\frac{2(0.05)}{9}-\frac{4(0.01)}{9}\right)=-0.44\ \text{eV}.$$

For an A level a distance $g$ above the B level, the lower root of the two-level problem is

$$\delta E=\frac g2-\sqrt{\frac{g^2}{4}+c^2}.$$

With $g=3$ eV the shift is −0.06 eV. If the A level stayed fixed while B t2g rose by 2.6 eV, $g$ would shrink to 0.4 eV, and the same formula would give about −0.3 eV. The edge would then no longer be a nearly pure B state. A wide-gap perovskite therefore needs a check of A-site character at zone centre.

**Spin-orbit coupling.** Let $\xi$ multiply $\mathbf L\cdot\mathbf S$ on the cation. In a free d shell the energies are $-\tfrac32\xi$ for $j=3/2$ and $\xi$ for $j=5/2$. In cubic symmetry one fourfold t2g set mixes with the fourfold eg set. Without crystal field, this two-by-two problem must have those two energies as roots. Orbital angular momentum has no elements within eg, so the eg diagonal is zero. The trace then gives the t2g diagonal $-\xi/2$, and the determinant $-\tfrac32\xi^2$ gives the coupling $\sqrt{3/2}\,\xi$. Adding the splitting $D=E_e-E_t$ to the eg diagonal, the lower root relative to $E_t$ is

$$\delta E=\frac{D-\xi/2}{2}-\sqrt{\left(\frac{D+\xi/2}{2}\right)^2+\frac32\xi^2}.$$

With rough constants of 0.02 and 0.20 eV, the shifts are −0.01 eV (Ti-like) and −0.13 eV (Hf-like). This effect does not cancel between the films: it lowers their difference by about 0.12 eV.

**Off-centre cations.** Displacing B by $\mathbf u$ removes inversion and admits p-d coupling linear in $\mathbf u$ at zone centre. By (5) the edge still cannot fall below $E_t$ through coupling to lower oxygen states. For $\mathbf u$ along [001], the reflections $x\to-x$ and $y\to-y$ survive. The orbital $d_{xy}$ is odd under both, and no zone-centre p sum is, so $d_{xy}$ stays at $E_t$ and the edge is unchanged. Along [111] these reflections are lost. For a displacement of 0.10 angstrom in the Ti-like film, with p-d hopping assumed to vary as the inverse fourth power of distance, the computed edge rises by 0.07 eV.

### Interface and field effects

The result concerns the bulk oxide. It does not determine how the oxide levels align with silicon, because a charge dipole at the interface shifts all of them together. Two opposite sheets with charge $q$ per area $a^2$, separated by $d$ in a medium of dielectric constant $\varepsilon$, produce in atomic units the step

$$\delta\phi=\frac{4\pi q d}{\varepsilon a^2}.$$

Moving 0.10 electrons per Hf-like surface cell by 2 angstrom, with $\varepsilon=4$, gives 0.54 eV. The sign depends on the direction of transfer. This is about one fifth of the 2.6 eV offset, and larger than each bulk shift of the conduction edge estimated above. The value $\varepsilon=4$ counts electronic screening only. If the ions also relax and screen the dipole, the step is smaller: with $\varepsilon=20$ it would be 0.11 eV, less than some of those bulk shifts.

A field $F$ and the image force also lower the barrier. Treat the silicon as a perfect conductor, which overstates the image force because its dielectric constant is finite. With $x$ the distance from the interface, the potential energy relative to the flat barrier is $-1/(4\varepsilon x)-Fx$. Its derivative vanishes at $x=1/\sqrt{4\varepsilon F}$, where the two terms are equal, so the lowering is $\sqrt{F/\varepsilon}$. At 2.5 MV/cm and $\varepsilon=4$ this is 0.30 eV, which leaves 2.30 eV. The exponent for thermal emission over that barrier at 358 K is 75. It is much larger than the tunnelling exponent of 28.9, so on exponents alone tunnelling dominates. Prefactors and conduction through defects are not included, and the tunnelling exponents do not contain the image force.

### Relation to real films

The gaps of SrTiO$_3$ and SrHfO$_3$ are roughly 3 and 6 eV, so the adopted gaps lie in the right range. They are inputs and do not test the theory. SrHfO$_3$ has tilted octahedra at room temperature, whereas the model is cubic, and the effect of tilting has not been estimated. One assumption that may fail in a device is that the O p level keeps its position relative to silicon. An interface dipole breaks it, by about half an electronvolt for the charge transfer assumed above if only electrons screen it. The 2.6 eV offset is therefore a model estimate for a fixed interface, not a measured barrier.

### Applying the result

For a new cation, first establish the d and p character of the lowest empty state at zone centre. If it is B t2g, if the filled oxygen bands lie below it at every wavevector, and if no lower conduction state is found elsewhere, use its energy as the edge. Cation-oxygen hopping need not be refitted for the edge, but it is needed for masses and decay constants. Direct d-d hopping and mixing with A-site d states do move the edge, so the energy used must include them. An on-site correction to t2g can then be added to the edge at full weight, provided that the state is almost purely B t2g, that the correction is small enough to preserve the order of levels, and that the charge is held fixed. If other states are mixed in, a small correction enters only with the B t2g weight. In the two-level estimate for A-site d states this weight is 0.98 at $g=3$ eV but 0.71 at $g=0.4$ eV.

Choosing a cation with a higher effective t2g level raises the electron barrier under these conditions and with the interface dipole held fixed. When the B level approaches the A-site d states, the gain diminishes and the two-level estimate above should be replaced by a full calculation. The numerical output that follows lists the inputs and results for both films.

## Table of computed values

```
Energies are measured from the O p level
Silicon conduction edge: 3.20 eV
Ti-like: a = 3.9 angstrom, E_t = 3.20 eV, eg-t2g split = 2.0 eV
Ti-like: V_sigma = 2.0 eV, V_pi = -1.0 eV
Ti-like: conduction edge = 3.200 eV, valence edge = 0.000 eV
Ti-like: offset to silicon = -0.00 eV
Ti-like: light mass = 0.80 m_e
Ti-like: slope dE_c/dE_t = 1.000
Ti-like: t2g energy at R = 4.85 eV, d weight there = 0.746
Hf-like: a = 4.1 angstrom, E_t = 5.80 eV, eg-t2g split = 2.0 eV
Hf-like: V_sigma = 2.4 eV, V_pi = -1.2 eV
Hf-like: conduction edge = 5.800 eV, valence edge = 0.000 eV
Hf-like: offset to silicon = 2.60 eV
Hf-like: light mass = 0.91 m_e
Hf-like: slope dE_c/dE_t = 1.000
Hf-like: t2g energy at R = 7.36 eV, d weight there = 0.825
Ti-like, eg put 0.5 eV below t2g: edge = 2.70 eV
O 2s level = -15 eV, s-d hopping = 2.5 eV
Ti-like: eg lift by O 2s = 1.87 eV, t2g lift = 0.00 eV
O-O hopping: sigma = 0.20 eV, pi = -0.05 eV
Ti-like: O-O hopping moves valence edge by 0.50 eV, conduction edge by 0.00 eV
d-d hopping: sigma = -0.10, pi = 0.05, delta = -0.01 eV
Ti-like: edge shift by d-d hopping = +0.18 eV
Edge shift by A-site d states 3 eV higher = -0.063 eV
Ti-like: spin-orbit constant = 0.02 eV, edge shift = -0.010 eV
Hf-like: spin-orbit constant = 0.20 eV, edge shift = -0.128 eV
Ti-like, cation moved 0.10 angstrom along [001]: rise at k=0 0.000 eV, of edge 0.000 eV
Ti-like, cation moved 0.10 angstrom along [111]: rise at k=0 0.066 eV, of edge 0.066 eV
Hf-like film: thickness = 4 nm, bias = 1 V, field = 2.5 MV/cm
Hf-like t2g channel: decay constant = 4.96 /nm
Hf-like t2g channel: -ln(transmission) = 39.7 flat, 38.5 at bias
Hf-like eg channel: decay constant = 3.57 /nm
Hf-like eg channel: -ln(transmission) = 28.6 flat, 28.9 at bias
Optical dielectric constant used = 4
Image-force lowering = 0.30 eV, barrier left = 2.30 eV
Thermal emission exponent at 358 K = 75
Interface dipole: 0.10 e per cell moved 2 angstrom
Lineup shift by this dipole, screened = 0.54 eV
```
